# How Finite Barriers Widen a Quantum Well with Position-Dependent Mass: a program that tests the result

```python
# Result under test: a deep finite well with BenDaniel-Duke matching
# (psi and psi'/mass continuous) has the levels of a hard-wall well that
# is wider at each wall by
#     delta = sqrt(barrier_mass / (2 * barrier_height)) / well_mass
# in atomic units (hbar = electron mass = elementary charge = 1).
# A wall is a pair (barrier_mass, barrier_height); width is the true well
# width; n = 1, 2, ... numbers the levels from the well bottom.
# Example: a thin silicon channel between silicon dioxide walls, with
# rough typical parameters. Heavy and light name the two valley ladders.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9   # nm


def widening(well_mass, wall):
    return np.sqrt(wall[0] / (2 * wall[1])) / well_mass


def hard_level(n, width, well_mass):
    return (n * np.pi / width) ** 2 / (2 * well_mass)


def widened_level(n, width, well_mass, left, right):
    total = width + widening(well_mass, left) + widening(well_mass, right)
    return hard_level(n, total, well_mass)


def matched_level(n, width, well_mass, left, right):
    """Root of the exact phase condition for the finite well."""
    def excess(energy):
        k = np.sqrt(2 * well_mass * energy)
        phase = k * width - n * np.pi
        for mass, height in (left, right):
            kappa = np.sqrt(2 * mass * (height - energy))
            phase += np.arctan(k * mass / (well_mass * kappa))
        return phase
    top = min(left[1], right[1]) * (1 - 1e-12)
    return brentq(excess, 0.0, top, xtol=1e-18, rtol=1e-14)


def grid_states(width, well_mass, left, right, count, tilt=0.0, cells=4000):
    """Finite-volume diagonalization; walls lie on cell edges."""
    h = width / cells
    pad = [int(16 / np.sqrt(2 * m * v) / h) for m, v in (left, right)]
    sizes = [pad[0], cells, pad[1]]
    mass = np.repeat([left[0], well_mass, right[0]], sizes)
    potential = np.repeat([left[1], 0.0, right[1]], sizes)
    z = (np.arange(len(mass)) - pad[0] + 0.5) * h
    potential = potential + tilt * (np.clip(z, 0, width) - width / 2)
    link = 1 / (h**2 * (mass[1:] + mass[:-1]))
    diagonal = potential + np.r_[link[0], link] + np.r_[link, link[-1]]
    energies, vectors = eigh_tridiagonal(
        diagonal, -link, select="i", select_range=(0, count - 1))
    return energies, vectors, z


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Exact condition against diagonalization, with two different walls
left_wall, right_wall = (0.5, 0.4), (1.2, 0.9)
grid_energy = grid_states(40.0, 0.3, left_wall, right_wall, 3)[0]
for n in (1, 2, 3):
    root = matched_level(n, 40.0, 0.3, left_wall, right_wall)
    assert abs(grid_energy[n - 1] / root - 1) < 2e-5

# First correction to the widened-well law, including its sign
for walls in (((0.15, 20.0), (0.15, 20.0)), ((1.2, 20.0), (1.2, 20.0)),
              ((0.15, 20.0), (1.2, 30.0))):
    approximate = widened_level(1, 40.0, 0.3, *walls)
    error = matched_level(1, 40.0, 0.3, *walls) / approximate - 1
    total = 40.0 + sum(widening(0.3, wall) for wall in walls)
    predicted = -2 / total * sum(
        widening(0.3, w) * (0.5 - w[0] / 0.9) * approximate / w[1]
        for w in walls)
    assert abs(error / predicted - 1) < 0.01

# Sign change of that correction at barrier mass = 1.5 well masses
sign_errors = []
for ratio in (1.4, 1.6):
    wall = (0.3 * ratio, 100.0)
    sign_errors.append(matched_level(1, 40.0, 0.3, wall, wall)
                       / widened_level(1, 40.0, 0.3, wall, wall) - 1)
assert sign_errors[0] < 0 < sign_errors[1]

# Power laws: raise the barrier fourfold
law_errors, hard_errors = [], []
for height in (400.0, 1600.0):
    wall = (1.2, height)
    root = matched_level(1, 40.0, 0.3, wall, wall)
    law_errors.append(root / widened_level(1, 40.0, 0.3, wall, wall) - 1)
    hard_errors.append(root / hard_level(1, 40.0, 0.3) - 1)
law_factor = law_errors[0] / law_errors[1]
hard_factor = hard_errors[0] / hard_errors[1]
assert abs(law_factor / 8 - 1) < 0.03
assert abs(hard_factor / 2 - 1) < 0.03

# Silicon channel: rough typical inputs. Both ladders are assumed to see
# the same barrier height. The light valleys lie at large in-plane crystal
# momentum; if the walls conserve it, their barrier is much higher, and
# their widening and their share of the electrons are much smaller.
width_nm, barrier_ev, barrier_mass = 3.0, 3.1, 0.5
masses = {"heavy": 0.92, "light": 0.19}
width, height = width_nm / BOHR, barrier_ev / HARTREE
oxide = (barrier_mass, height)
decay = 1 / np.sqrt(2 * barrier_mass * height)
show("Channel width", width_nm, "nm")
show("Barrier height", barrier_ev, "eV")
show("Barrier mass", barrier_mass, "electron masses")
show("Decay length of psi at zero energy", decay * BOHR, "nm")
exact, hard, simple = {}, {}, {}
for name, mass in masses.items():
    delta = widening(mass, oxide)
    total = width + 2 * delta
    exact[name] = matched_level(1, width, mass, oxide, oxide)
    hard[name] = hard_level(1, width, mass)
    simple[name] = widened_level(1, width, mass, oxide, oxide)
    energies, vectors, z = grid_states(width, mass, oxide, oxide, 1)
    assert abs(energies[0] / exact[name] - 1) < 2e-5
    assert abs(simple[name] / exact[name] - 1) < 0.02
    wrong = hard_level(1, width + 2 * decay, mass)
    assert abs(wrong - exact[name]) > 5 * abs(simple[name] - exact[name])
    # Probability outside, from the eigenvector and from dE/dV of the law;
    # the tolerance is the size of the next order in energy/barrier.
    outside = np.sum(vectors[(z < 0) | (z > width), 0] ** 2)
    outside_law = 2 * simple[name] * delta / (height * total)
    next_order = (1 + barrier_mass / mass) * exact[name] / height
    assert abs(outside / outside_law - 1) < next_order
    # Zero of the tangent drawn at the right-hand wall
    last = np.flatnonzero(z < width)[-1]
    psi, h = vectors[:, 0], z[1] - z[0]
    slope = (psi[last] - psi[last - 1]) / h
    tangent = -psi[last] / slope - h / 2
    assert abs(tangent / delta - 1) < exact[name] / height + 0.005
    show(f"{name}: confinement mass", mass, "electron masses")
    show(f"{name}: widening per wall", delta * BOHR, "nm")
    show(f"{name}: widening per wall", delta * BOHR * 10, "angstrom")
    show(f"{name}: equivalent width", total * BOHR, "nm")
    show(f"{name}: hard-wall level", hard[name] * HARTREE, "eV")
    show(f"{name}: widened-well level", simple[name] * HARTREE, "eV")
    show(f"{name}: exact model level", exact[name] * HARTREE, "eV")
    show(f"{name}: level if widened by decay length", wrong * HARTREE, "eV")
    show(f"{name}: probability in both barriers", outside, "", 3)

second = matched_level(2, width, masses["heavy"], oxide, oxide)
second_simple = widened_level(2, width, masses["heavy"], oxide, oxide)
assert abs(second_simple / second - 1) < 0.01
show("heavy n=2: widened-well level", second_simple * HARTREE, "eV")
show("heavy n=2: exact model level", second * HARTREE, "eV")
for title, levels in (("hard-wall", hard), ("widened", simple),
                      ("exact model", exact)):
    gap = (levels["light"] - levels["heavy"]) * HARTREE
    show(f"Ladder splitting, {title}", gap, "eV")

# A fourfold heavier barrier: shorter tail, larger widening
trend = []
for mass in (barrier_mass, 4 * barrier_mass):
    wall = (mass, height)
    energies, vectors, z = grid_states(width, masses["heavy"], wall, wall, 1)
    k = np.sqrt(2 * masses["heavy"] * energies[0])
    i, j = np.searchsorted(z, [width + 1.0, width + 4.0])
    tail = (z[j] - z[i]) / np.log(vectors[i, 0] / vectors[j, 0])
    trend.append(((np.pi / k - width) / 2, tail))
widening_ratio = trend[1][0] / trend[0][0]
tail_ratio = trend[1][1] / trend[0][1]
assert abs(widening_ratio / 2 - 1) < 0.03
assert abs(tail_ratio / 0.5 - 1) < 0.03
show("Widening ratio, barrier mass x4", widening_ratio)
show("Tail length ratio, barrier mass x4", tail_ratio)

# Fermi statistics: share of electrons in the light ladder
sheet_cm2 = 5e12
sheet = sheet_cm2 * 1e-14 * BOHR**2
density_heavy = 2 * 0.19 / np.pi
density_light = 4 * np.sqrt(0.19 * 0.92) / np.pi
show("Sheet density", sheet_cm2, "cm^-2")


def populations(heavy_one, heavy_two, light_one, kelvin):
    thermal = const.k * kelvin / const.e / HARTREE
    level = np.array([heavy_one, heavy_two, light_one])
    density = np.array([density_heavy, density_heavy, density_light])

    def filling(mu):
        return density * thermal * np.logaddexp(0, (level - mu) / -thermal)
    mu = brentq(lambda x: filling(x).sum() - sheet, -0.1, 0.1, xtol=1e-15)
    direct = sum(g * thermal * quad(
        lambda x: expit((mu - e) / thermal - x), 0, 60)[0]
        for g, e in zip(density, level))
    assert abs(direct / sheet - 1) < 1e-6
    return filling(mu)[2] / sheet, mu - heavy_one


hard_second = hard_level(2, width, masses["heavy"])
for kelvin in (300, 358):
    share_hard = populations(hard["heavy"], hard_second,
                             hard["light"], kelvin)[0]
    share, fermi = populations(exact["heavy"], second,
                               exact["light"], kelvin)
    assert share > share_hard
    show(f"Light share at {kelvin} K, hard-wall", 100 * share_hard, "%", 3)
    show(f"Light share at {kelvin} K, exact model", 100 * share, "%", 3)
    if kelvin == 300:
        show("Fermi level above heavy n=1, 300 K", fermi * HARTREE, "eV", 3)

# Gate field: single-sided gating, mean field in the channel for charge
# symmetric about its middle, applied as a uniform tilt that is zero there
eps_si, eps_ox = 11.7, 3.9
surface_charge = sheet_cm2 * 1e4 * const.e
mean_field = surface_charge / (2 * eps_si * const.epsilon_0)
oxide_field = surface_charge / (eps_ox * const.epsilon_0)
tilt = mean_field * 1e-9 / HARTREE * BOHR
show("Mean channel field", mean_field / 1e8, "MV/cm", 3)
show("Oxide field", oxide_field / 1e8, "MV/cm", 3)
show("Rough oxide breakdown field (input)", 10.0, "MV/cm")
show("Barrier drop over one decay length",
     oxide_field * 1e-9 * decay * BOHR, "eV", 2)
for name, mass in masses.items():
    tilted = grid_states(width, mass, oxide, oxide, 1, tilt)[0][0]
    show(f"{name}: shift by mean field",
         (tilted - exact[name]) * HARTREE, "eV", 2)

# Leakage through a thin flat oxide into silicon on the far side
mp.mp.dps = 30


def leak_width(mass, start, thickness):
    def mismatch(energy):
        k = mp.sqrt(2 * mass * energy)
        kappa = mp.sqrt(2 * barrier_mass * (height - energy))
        q, t = kappa / barrier_mass, mp.tanh(kappa * thickness)
        outgoing = 1j * k / mass
        at_wall = q * (outgoing - q * t) / (q - outgoing * t)
        phase = k * width + mp.atan(k / (mass * q))
        return k / mass * mp.cos(phase) - at_wall * mp.sin(phase)
    first = mp.mpf(float(start))
    pole = mp.findroot(mismatch, (first, first * mp.mpf("1.0001")))
    assert abs(pole.real / first - 1) < 1e-3
    return float(-2 * pole.imag)


oxide_nm = 1.2
show("Oxide thickness for leakage", oxide_nm, "nm")
for name, mass in masses.items():
    leak = leak_width(mass, exact[name], oxide_nm / BOHR)
    thicker = leak_width(mass, exact[name], (oxide_nm + 0.2) / BOHR)
    kappa = np.sqrt(2 * barrier_mass * (height - exact[name]))
    assert leak > 0
    assert abs(thicker / leak / np.exp(-0.4 * kappa / BOHR) - 1) < 0.02
    show(f"{name}: leakage level width", leak * HARTREE, "eV", 2)

# Dielectric image energy of an electron in a slab between thick oxides
contrast = (eps_si - eps_ox) / (eps_si + eps_ox)


def image_energy(z):
    total = 0.0
    for n in range(40):
        total += contrast ** (2 * n + 1) * (
            1 / (2 * n * width + 2 * z)
            + 1 / (2 * (n + 1) * width - 2 * z))
        total += contrast ** (2 * n + 2) / ((n + 1) * width)
    return total / (2 * eps_si)


def boundary_response(x, z):
    """Slab response for in-plane wave number x / width."""
    near, far = np.exp(-x * z / width), np.exp(-x * (1 - z / width))
    across, plus, minus = np.exp(-x), eps_si + eps_ox, eps_si - eps_ox
    matrix = [[-plus, across * minus], [-across * minus, plus]]
    a, b = np.linalg.solve(matrix, [-minus * near, minus * far])
    return a * near + b * far


probe = 0.3 * width
direct = quad(boundary_response, 0, 80, args=(probe,), limit=200)[0]
direct /= 2 * eps_si * width
assert abs(image_energy(probe) / direct - 1) < 1e-6
mean_image = quad(lambda s: 2 * np.sin(np.pi * s) ** 2
                  * image_energy(s * width), 0, 1)[0]
show("Mean dielectric image energy", mean_image * HARTREE, "eV", 2)

# Remaining sizes: band shape, thickness, barrier mass, in-plane motion.
# The nonparabolic shift keeps the wave number k fixed. The well mass also
# grows with energy, which reduces the widening and offsets part of the drop.
alpha = 0.5   # rough nonparabolicity, 1/eV
layer_nm = 0.543 / 4
show("Nonparabolicity (input)", alpha, "1/eV")
show("One atomic layer", layer_nm, "nm", 3)
for name, mass in masses.items():
    parabolic = exact[name] * HARTREE
    bent = brentq(lambda e: e * (1 + alpha * e) - parabolic, 0, parabolic)
    thinner = matched_level(1, width - layer_nm / BOHR, mass, oxide, oxide)
    show(f"{name}: nonparabolic shift at fixed k", bent - parabolic, "eV", 2)
    show(f"{name}: shift for one layer less",
         (thinner - exact[name]) * HARTREE, "eV", 2)
other_wall = (0.3, height)
other = [matched_level(1, width, masses[name], other_wall, other_wall)
         for name in ("heavy", "light")]
show("Exact splitting with barrier mass 0.3",
     (other[1] - other[0]) * HARTREE, "eV")
thermal_ev = const.k * 300 / const.e
show("Heavy: barrier change for in-plane energy kT",
     thermal_ev * (0.19 / barrier_mass - 1), "eV", 2)
print("every check passed")
```

Running it gives:

```
Channel width: 3 nm
Barrier height: 3.1 eV
Barrier mass: 0.5 electron masses
Decay length of psi at zero energy: 0.1568 nm
heavy: confinement mass: 0.92 electron masses
heavy: widening per wall: 0.08521 nm
heavy: widening per wall: 0.8521 angstrom
heavy: equivalent width: 3.17 nm
heavy: hard-wall level: 0.04541 eV
heavy: widened-well level: 0.04066 eV
heavy: exact model level: 0.04064 eV
heavy: level if widened by decay length: 0.03723 eV
heavy: probability in both barriers: 0.000713
light: confinement mass: 0.19 electron masses
light: widening per wall: 0.4126 nm
light: widening per wall: 4.126 angstrom
light: equivalent width: 3.825 nm
light: hard-wall level: 0.2199 eV
light: widened-well level: 0.1353 eV
light: exact model level: 0.1362 eV
light: level if widened by decay length: 0.1803 eV
light: probability in both barriers: 0.00913
heavy n=2: widened-well level: 0.1627 eV
heavy n=2: exact model level: 0.1624 eV
Ladder splitting, hard-wall: 0.1745 eV
Ladder splitting, widened: 0.0946 eV
Ladder splitting, exact model: 0.09554 eV
Widening ratio, barrier mass x4: 1.986
Tail length ratio, barrier mass x4: 0.4997
Sheet density: 5e+12 cm^-2
Light share at 300 K, hard-wall: 0.973 %
Light share at 300 K, exact model: 15.4 %
Fermi level above heavy n=1, 300 K: 0.0146 eV
Light share at 358 K, hard-wall: 2.48 %
Light share at 358 K, exact model: 22.1 %
Mean channel field: 0.387 MV/cm
Oxide field: 2.32 MV/cm
Rough oxide breakdown field (input): 10 MV/cm
Barrier drop over one decay length: 0.036 eV
heavy: shift by mean field: -0.004 eV
light: shift by mean field: -0.0016 eV
Oxide thickness for leakage: 1.2 nm
heavy: leakage level width: 3.7e-10 eV
light: leakage level width: 2.1e-08 eV
Mean dielectric image energy: 0.033 eV
Nonparabolicity (input): 0.5 1/eV
One atomic layer: 0.136 nm
heavy: nonparabolic shift at fixed k: -0.00079 eV
heavy: shift for one layer less: 0.0037 eV
light: nonparabolic shift at fixed k: -0.0082 eV
light: shift for one layer less: 0.01 eV
Exact splitting with barrier mass 0.3: 0.1078 eV
Heavy: barrier change for in-plane energy kT: -0.016 eV
every check passed
```
